Eshelby twist of a triangular nanowire with a central screw dislocation

**Problem.** A long straight wire has an equilateral triangular cross-section of side a, height h and area A. An axial screw dislocation of Burgers vector b runs along its centroid. The sides are free of traction, the ends can rotate freely, and no external torque acts. Find the twist per unit length. Compare it with the twist of a circular wire of the same area and the same b, with the dislocation on its axis.

The z axis lies along the wire and the origin is at the centroid. Elasticity is linear, with a single shear modulus μ for the stresses σ_xz and σ_yz. This holds for an isotropic solid, and also for a hexagonal crystal whose c axis lies along the wire. Regions within about one wire width of the ends are left out. The twist α is positive when the rotation follows the right-hand rule about +z. The dislocation sign is such that the axial displacement w increases by b in one counterclockwise circuit.

**A tempting solution**

The dislocation has the shear stress σ_θz = μb/(2πr), where r is the distance from the centroid. Its torque is

M = ∫ r σ_θz dA = μbA/(2π).

This depends on the area alone. If each section turns rigidly by αz, the shear stress is μαr, and the restoring torque is μαI, with I = ∫ r² dA.

To find I for the triangle, let d₁, d₂, d₃ be the distances from a point to the three sides. Then dᵢ = h/3 + nᵢ·r, with r here the position vector and nᵢ the inward unit normals. The normals add to zero, and Σ(nᵢ·r)² = 3r²/2, so

Σ dᵢ² = h²/3 + 3r²/2.

A strip at distance t from a side has length a(1 − t/h). With A = ah/2,

∫ dᵢ² dA = ∫₀ʰ t² a(1 − t/h) dt = ah³/12 = Ah²/6.

Summing over three sides gives Ah²/2 = Ah²/3 + 3I/2, hence I = Ah²/9. Zero total torque then gives

|α| = bA/(2πI) = 9b/(2πh²).

Since A = h²/√3, this is 9/(2π√3) = 0.827 times b/A. For a circle, I = A²/(2π), and the same method gives b/A. The triangular wire would therefore twist about 17% less than the circular one.

**Where it fails**

The total torque vanishes in this solution, but the sides are not free of traction. On the side x = −h/3 the normal is along x, so σ_xz must be zero there. The assumed stresses give

σ_xz = −μy [b/(2πr²) + α].

The bracket cannot vanish all along a straight side, because r varies along it. On a circle centred on the dislocation both assumed stresses are tangential to the surface, which is why the method works there.

Two corrections are missing. The free surface changes the dislocation field, and the twisted sections warp out of their planes. Both enter through one boundary-value problem.

**The right solution**

Let the displacement be (−αzy, αzx, w). Then

σ_xz = μ(∂w/∂x − αy), σ_yz = μ(∂w/∂y + αx).

Equilibrium, ∂σ_xz/∂x + ∂σ_yz/∂y = 0, is satisfied by a stress function ψ:

σ_xz = ∂ψ/∂y, σ_yz = −∂ψ/∂x.

The surface traction is n_x ∂ψ/∂y − n_y ∂ψ/∂x, which is the derivative of ψ along the boundary. It vanishes if ψ is constant there, and for a section without holes the constant can be set to zero.

Next take ∂σ_xz/∂y − ∂σ_yz/∂x. The twist terms give −2μα. The derivatives of w cancel except at the dislocation position ξ, where the circuit condition ∮dw = b leaves a point source:

∇²ψ = −2μα − μb δ(r − ξ).

Write ψ = μαφ + ψ_d. Both parts vanish on the boundary, and

∇²φ = −2, ∇²ψ_d = −μb δ(r − ξ).

The torque follows by integration by parts. The boundary term vanishes with ψ, and the divergence of (x, y) is 2:

M = ∫(xσ_yz − yσ_xz) dA = −∫(x ∂ψ/∂x + y ∂ψ/∂y) dA = 2∫ψ dA.

The logarithmic singularity at the core adds nothing, since its contribution shrinks with the circle drawn around it.

The torsion part of the torque is μαJ, with J = 2∫φ dA. For the dislocation part, Green's identity with zero boundary values gives

0 = ∫(ψ_d ∇²φ − φ∇²ψ_d) dA = −2∫ψ_d dA + μbφ(ξ).

The dislocation torque is therefore μbφ(ξ). Setting the total torque to zero,

α = −bφ(ξ)/J.

The minus sign fixes the sense of the twist, and μ has cancelled. One function φ supplies both the torque and the stiffness.

**Circle.** For radius R, φ = (R² − r²)/2 vanishes at r = R and has Laplacian −2. Its integral gives

J = 2∫₀ᴿ ½(R² − r²) 2πr dr = πR⁴/2.

At the centre φ = R²/2, so |α| = b/(πR²) = b/A.

**Triangle.** The product d₁d₂d₃ vanishes on all three sides. Each factor is linear in position, so only cross terms survive in the Laplacian. The gradients are the unit normals, with mutual scalar products −1/2:

∇²(d₁d₂d₃) = 2(−1/2)(d₁ + d₂ + d₃) = −h.

The last step uses d₁ + d₂ + d₃ = h. The required function is therefore

φ = 2d₁d₂d₃/h.

At the centroid each distance is h/3, so φ₀ = 2h²/27.

To find J, set d₁ = t and d₂ = u, so that d₃ = h − t − u. Moving a length ds parallel to side 1 changes u by (h/a)ds, hence dA = (a/h) dt du. Then

∫d₁d₂d₃ dA = (a/h)∫₀ʰ t dt ∫₀^(h−t) u(h − t − u) du
= (a/h)∫₀ʰ t(h − t)³/6 dt
= (a/h)(h⁵/120) = Ah³/60.

Multiplying by 2 × 2/h gives J = Ah²/15. The twist is

|α| = b (2h²/27)(15/(Ah²)) = (10/9) b/A.

With A = √3a²/4 this is 40b/(9√3a²). **At equal area the triangular wire twists 10/9 times as much as the circular one.**

Relative to the equal-area circle, the dislocation torque is multiplied by 2πφ₀/A = 0.806 and the torsion constant by 2πJ/A² = 0.726. The stiffness loses more than the torque, so the twist rises. The tempting solution kept the circular value of the torque and used I = Ah²/9, which is 5/3 times the true J.

**Does the dislocation stay at the centroid?**

The energy per length outside a core of radius r₀ is (1/2μ)∫|∇ψ|² dA. Near the core, ψ_d = (μb/2π) ln(ρ/r), where r is now the distance from the dislocation and the length ρ(ξ) depends on its position. Integration by parts, with a small core, gives

E = (μb²/4π) ln(ρ/r₀) + μbαφ(ξ) + μJα²/2.

Minimising over α returns α = −bφ(ξ)/J and leaves

E = (μb²/4π) ln(ρ/r₀) − μb²φ(ξ)²/(2J).

The first term draws the dislocation to the surface. The second, due to the free twist, favours the centroid.

To obtain ρ, map the unit disc onto the triangle by z = f(ζ), where z now denotes x + iy and

f′(ζ) = C(1 − ζ³)^(−2/3).

The exponent turns the boundary by 120° at each vertex. In the disc, the field of a source at ζ₀ is −(μb/2π) ln|(ζ − ζ₀)/(1 − ζ₀*ζ)|, which vanishes on |ζ| = 1. Expanding it about ζ₀ gives ρ = |f′(ζ₀)|(1 − |ζ₀|²). Near the centroid the distance from it is s ≈ C|ζ₀|, so ln ρ ≈ ln C − s²/C². Threefold symmetry and ∇²φ = −2 give φ ≈ φ₀ − s²/2, hence φ² ≈ φ₀² − φ₀s². To second order,

E ≈ E₀ + μb²s² [φ₀/(2J) − 1/(4πC²)].

The centroid is a local minimum if 2πC²φ₀/J > 1. For the circle C = R and the left side is 2. For the triangle, C follows from the distance between centroid and vertex:

2h/3 = C∫₀¹(1 − t³)^(−2/3) dt = 1.767C,

so C = 0.377h. The left side is then 1.72, and the central position is also stable against small displacements. If the ends were clamped at α = 0, the positive term would be absent and the centroid would be unstable.

**A wire of 60 nm side**

Take a = 60 nm and b = 0.52 nm. Then h = 51.96 nm, A = 1558.8 nm², φ₀ = 200 nm² and J = 2.806 × 10⁵ nm⁴. The twist is

|α| = 0.52 × 200/(2.806 × 10⁵) = 3.71 × 10⁻⁴ rad/nm,

or 21.2°/µm, one full turn in 16.95 µm. The circular wire of equal area has radius 22.28 nm and twists by 19.1°/µm. As a test of the factor 10/9 = 1.1111, a numerical solution of ∇²φ = −2 on a triangular lattice with 240 divisions per side gave |α|A/b = 1.1112.

The stability is local. Along the line from the centroid to the middle of a side, 17.32 nm long, the energy peaks at 8.2 nm and then falls. Near the surface it lies below its central value. The central dislocation is thus metastable in this model.

A dislocation held 5 nm off centre toward a side has d₁ = 12.32 nm and d₂ = d₃ = 19.82 nm. The twist changes by the factor

φ/φ₀ = 12.32 × 19.82²/17.32³ = 0.931,

a reduction of 6.9%.

**Beside a real wire**

The value of b is roughly the c-axis period of GaN, for which the single-modulus assumption suits a wire grown along c. GaN is piezoelectric, but the shear strain of this solution has no divergence outside the core and no normal component at the sides. The polarization proportional to it therefore carries no bound charge there. The triangular section is an assumption; c-axis GaN wires usually have hexagonal sections (triangular GaN wires mostly grow along nonpolar directions, where the single modulus and this b do not apply), and for a regular hexagon the computed factor is 1.016 instead of 1.111. Real wires also depart from sharp corners, uniform stiffness and a centred dislocation. Cutting 6 nm off each corner, measured along the sides, raises the twist by only 0.5%. The area falls by 3%, however, so |α|A/b drops to 1.084. A skin 0.5 nm thick without shear stiffness, inside the same outer dimensions, raises the twist by 6.0%. Such a skin or a 5 nm offset is comparable with the 11% shape effect, so seeing that effect would require the load-bearing area and the dislocation position to be known well.

Some other neglected effects can be estimated and are smaller here. A core of radius b carries about 0.07% of the dislocation torque. The torsional part of the shear strain reaches 1.0% at the middle of each side, where the dislocation part opposes it, and the squared rotation parameter (α × 2h/3)² is 1.65 × 10⁻⁴. With a rough shear modulus of 100 GPa, thermal motion at 300 K turns a 1 µm length by √(k_BTL/(μJ)) = 0.02° rms, against an Eshelby rotation of 21°. The numerical output below lists these values. Two limits apply. The core share grows as r₀²/(2φ₀), so an open core of 5 nm radius would take about 6% of the torque and is not negligible. Near the axis the dislocation strain b/(2πr) exceeds the torsional part, reaching about 2% at 4 nm, and the effect of nonlinear elasticity there on the twist is not estimated.

Calculated quantities

```
side a = 60.0 nm
Burgers vector b = 0.52 nm
height h = 51.96 nm
area A = 1558.8 nm^2
equal-area circle radius = 22.28 nm
torsion function at centroid = 200.00 nm^2
torsion constant J = 2.8059e+05 nm^4
twist, triangle = 21.24 deg/um
twist, triangle = 0.3706 rad/um
twist, equal-area circle = 19.11 deg/um
ratio triangle/circle = 1.111111
pitch of triangular wire = 16.95 um
pitch of circular wire = 18.84 um
series torque / (mu b phi0) = 1.00000000
off-centre torque / (mu b phi) = 1.00000
lattice twist*A/b, 120 divisions = 1.111497
lattice twist*A/b, 240 divisions = 1.111208
lattice/map energy-drop ratio = 1.00000
conformal radius at centroid = 19.61 nm
stability number (stable if > 1) = 1.7219
energy peak, offset toward side = 8.21 nm
distance centroid to side = 17.32 nm
assumed dislocation offset toward side = 5.0 nm
twist change from offset = -6.85 %
assumed corner cut = 6.0 nm
twist change from cut corners = 0.539 %
twist*A/b with cut corners = 1.08368
mesh shift of that factor, 120 to 240 = -2.7e-04
twist*A/b, regular hexagon = 1.0158
assumed soft skin = 0.5 nm
twist change from soft skin = 6.03 %
torque share of core (radius b) = 0.068 %
largest torsional shear strain = 0.96 %
(twist * corner distance)^2 = 1.65e-04
rough shear modulus = 100 GPa
temperature = 300 K
wire length for thermal estimate = 1.0 um
thermal rms rotation over it = 0.0220 deg
Eshelby rotation over it = 21.24 deg
```
